# Substrate Current from Valence-Electron Tunnelling and Its Energy-Window Onset: a program that tests the result

```python
# Result under test: with source and drain grounded, silicon valence electrons
# can tunnel elastically into an n+ gate, leaving holes (substrate current), when
#   window = E_v,surface - max(E_c,gate, E_F,gate) > 0,
#   E_v,surface - E_c,gate = oxide drop - silicon gap.
# Atomic units inside; energies are electron energies from the substrate Fermi level.
# phi_p: bulk E_F - E_v; zeta: bulk gate E_F - E_c; psi_s, psi_g: band bendings.
# Material parameters are rough model values, not fitted data.
from math import gamma, pi, sqrt
from types import SimpleNamespace as Box
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

EV = 1 / sc.value('Hartree energy in eV')
NM = 1e-9 / sc.value('Bohr radius')
KB = sc.value('Boltzmann constant in eV/K') * EV
CM3 = (sc.value('Bohr radius') * 100) ** 3
J_UNIT = sc.value('atomic unit of current') / (sc.value('Bohr radius') * 100) ** 2
F_UNIT = sc.value('atomic unit of electric field') / 1e8      # MV/cm
EPS_SI, EPS_OX = 11.7 / (4 * pi), 3.9 / (4 * pi)
GAP300, BARRIER, GAP_OX = 1.12 * EV, 3.1 * EV, 9.0 * EV
M_OX, M_V, M_G, M_Z = 0.6, 0.5, 0.19, 0.916
M_DOS_C, M_DOS_V = 1.08, 0.81
MU = M_V * M_G / (M_V + M_G)
AIRY = -ai_zeros(8)[0]
STEP = 0.05
T_GRID = np.arange(STEP / 2, 9.5, STEP)


def fermi(order, eta):
    """Normalised Fermi-Dirac integral, with x = t^2."""
    eta = np.asarray(eta, dtype=float)[..., None]
    f = 2 * T_GRID ** (2 * order + 1) / (1 + np.exp(T_GRID ** 2 - eta))
    return f.sum(axis=-1) * STEP / gamma(order + 1)


def device(temp=300.0, acceptors=5e17, donors=1e20, t_nm=2.0, confined=False):
    kt = KB * temp
    d = Box(kt=kt, gap=GAP300 - 2.7e-4 * EV * (temp - 300), na=acceptors * CM3,
            nd=donors * CM3, t=t_nm * NM, confined=confined)
    d.nc = 2 * (M_DOS_C * kt / (2 * pi)) ** 1.5
    d.nv = 2 * (M_DOS_V * kt / (2 * pi)) ** 1.5
    d.phi_p = -kt * brentq(lambda x: float(d.nv * fermi(0.5, x)) / d.na - 1, -20, 15)
    d.zeta = kt * brentq(lambda x: float(d.nc * fermi(0.5, x)) / d.nd - 1, -20, 15)
    return d


def pressure(dos, energy, d):
    return float(dos * d.kt * fermi(1.5, energy / d.kt))


def confined_layer(psi, d):
    """Triangular-well subbands: surface field, sheet density, E0, well field."""
    q_dep = sqrt(2 * EPS_SI * d.na * psi)
    edge = d.gap - d.phi_p - psi

    def sheet(q):
        f = (q_dep + q / 2) / EPS_SI
        total = 0.0
        for valleys, mz, md in ((2, M_Z, 0.19), (4, 0.19, sqrt(0.19 * M_Z))):
            levels = AIRY[:3] * (f * f / (2 * mz)) ** (1 / 3)
            total += valleys * md * d.kt / pi * np.logaddexp(
                0, -(edge + levels) / d.kt).sum()
        return total
    q = brentq(lambda z: z - sheet(z), 0, 1.01 * sheet(0) + 1e-12)
    f = (q_dep + q / 2) / EPS_SI
    return (q_dep + q) / EPS_SI, q, AIRY[0] * (f * f / (2 * M_Z)) ** (1 / 3), f


def surface_field(psi, d):
    if d.confined:
        return confined_layer(psi, d)[0]
    work = (d.na * psi + pressure(d.nc, psi + d.phi_p - d.gap, d)
            - pressure(d.nc, d.phi_p - d.gap, d)
            + pressure(d.nv, -d.phi_p - psi, d) - pressure(d.nv, -d.phi_p, d))
    return sqrt(2 * work / EPS_SI)


def state(psi, d):
    field = surface_field(psi, d)
    energy = EPS_SI * field ** 2 / 2
    p0 = pressure(d.nc, d.zeta, d)
    psi_g = brentq(lambda y: d.nd * y + pressure(d.nc, d.zeta - y, d) - p0 - energy,
                   0, 1.01 * (energy + p0) / d.nd)
    v_ox = EPS_SI * field * d.t / EPS_OX
    vg = v_ox + psi + psi_g + d.phi_p - d.gap - d.zeta
    ev = -d.phi_p - psi
    return Box(psi=psi, psi_g=psi_g, v_ox=v_ox, vg=vg, field=field,
               ev=ev, ec_g=ev + d.gap - v_ox, ef_g=-vg)


def state_at(vg, d):
    return state(brentq(lambda p: state(p, d).vg - vg, 0.3 * EV, 1.6 * EV), d)


def onsets(d):
    band = brentq(lambda p: state(p, d).v_ox - d.gap, 0.3 * EV, 1.6 * EV)

    def empty(p):
        s = state(p, d)
        return s.ev - s.ef_g
    return state(band, d), state(brentq(empty, 0.3 * EV, 1.6 * EV), d)


def action(phi, drop, thick, k2=0.0):
    """Integral of kappa through the oxide; phi is the barrier at the substrate side."""
    r = np.sqrt(GAP_OX ** 2 / 4 + k2 * GAP_OX / (2 * M_OX))

    def part(p):
        c = np.clip((GAP_OX / 2 - p) / r, -1, 1)
        return np.arccos(c) - c * np.sqrt(1 - c * c)
    return (thick / drop * sqrt(2 * M_OX / GAP_OX) * r ** 2 / 2
            * (part(phi) - part(phi - drop)))


def nodes(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def empty_gate(e, s, d):
    return 1 / (1 + np.exp((s.ef_g - e) / d.kt))


def valence_current(s, d):
    """Sharp-edge current density, unit matching prefactor."""
    if s.ev <= s.ec_g:
        return 0.0
    kink = (M_V * s.ev + M_G * s.ec_g) / (M_V + M_G)
    total = 0.0
    for a, b in ((s.ec_g, kink), (kink, s.ev)):
        for e, we in zip(*nodes(a, b, 40)):
            top = min(M_V * (s.ev - e), M_G * (e - s.ec_g))
            par, wp = nodes(0, top, 20)
            tr = np.exp(-2 * action(BARRIER + s.ev + d.gap - e, s.v_ox, d.t, 2 * par))
            total += we * empty_gate(e, s, d) * (wp * tr).sum()
    return total / (2 * pi ** 2)


def soft_current(s, d):
    """Adds decaying band-edge states; constant surface field exaggerates the tail."""
    e, we = nodes(s.ec_g - s.psi_g, -d.phi_p, 140)
    par, wp = nodes(0, 0.03, 80)
    e, par = e[:, None], par[None, :]
    above = np.maximum(0, e - s.ev + par / M_V)
    below = np.maximum(0, s.ec_g + par / M_G - e)
    tv, tg = ((s.field ** 2 / (2 * m)) ** (1 / 3) for m in (M_V, M_Z))
    loss = 4 / 3 * ((above / tv) ** 1.5 + (below / tg) ** 1.5)
    s_ox = action(BARRIER + s.ev + d.gap - e, s.v_ox, d.t, 2 * par)
    f = np.exp(-2 * s_ox - loss) * empty_gate(e, s, d)
    return float(we @ f @ wp) / (2 * pi ** 2)


def chain_transmission(energy, drop, n, spacing=0.25):
    """Two-band atomic chain: silicon lead, biased oxide, gate lead."""
    hop = sqrt(GAP_OX / (2 * M_OX)) / (2 * spacing)
    z = energy + 1e-9j

    def lead(surface, following):
        x, y = z - surface, z - following
        root = np.sqrt(x * x - 4 * hop ** 2 * x / y + 0j)
        choices = [(x + sgn * root) * y / (2 * hop ** 2 * x) for sgn in (1, -1)]
        return hop ** 2 * min(choices, key=lambda g: abs(x * g - 1))
    left = lead(-GAP300, 0.0)
    right = lead(-drop, -drop - GAP300)
    i = np.arange(n)
    onsite = BARRIER - drop * (i + 0.5) / n - GAP_OX * (i % 2)
    ab = np.full((3, n), -hop, dtype=complex)
    ab[1] = z - onsite
    ab[1, 0] -= left
    ab[1, -1] -= right
    rhs = np.zeros(n, dtype=complex)
    rhs[-1] = 1
    g = solve_banded((1, 1), ab, rhs)[0]
    return 4 * left.imag * right.imag * abs(g) ** 2


def poisson_edges(vg, d):
    """Finite-volume Poisson solution; returns E_v,surface - E_c,gate."""
    ng, no = 200, 20
    h = np.concatenate([np.full(ng, 0.05 * NM), np.full(no, d.t / no),
                        0.03 * NM * 1.05 ** np.arange(110)])
    cell = np.arange(len(h))
    eps = np.where((cell >= ng) & (cell < ng + no), EPS_OX, EPS_SI)

    def volume(mask):
        part = np.where(mask, h, 0) / 2
        return np.append(part, 0) + np.append(0, part)
    vol_g, vol_s = volume(cell < ng), volume(cell >= ng + no)
    lo, hi = -vg - d.zeta, d.gap - d.phi_p
    ec = np.concatenate([np.full(ng, lo), np.linspace(lo, hi, no + 1),
                         np.full(110, hi)])
    c = eps / h
    for _ in range(500):
        en, ep, eg = -ec / d.kt, (ec - d.gap) / d.kt, (-vg - ec) / d.kt
        rho = (vol_s * (d.nv * fermi(0.5, ep) - d.nc * fermi(0.5, en) - d.na)
               + vol_g * (d.nd - d.nc * fermi(0.5, eg)))
        slope = (vol_s * (d.nv * fermi(-0.5, ep) + d.nc * fermi(-0.5, en))
                 + vol_g * d.nc * fermi(-0.5, eg)) / d.kt
        res = np.diff(c * np.diff(ec)) - rho[1:-1]
        ab = np.zeros((3, len(res)))
        ab[0, 1:] = c[1:-1]
        ab[2, :-1] = c[1:-1]
        ab[1] = -c[1:] - c[:-1] - slope[1:-1]
        du = solve_banded((1, 1), ab, -res)
        size = np.abs(du).max()
        ec[1:-1] += du * min(1, 0.004 / size) if size > 0 else 0
        if size < 1e-9:
            break
    assert size < 1e-9
    return ec[ng + no] - d.gap - ec[ng]


def show(label, value, unit, form='.3f'):
    print(f'{label}: {value:{form}} {unit}')


dev = device()
band, empty = onsets(dev)
on = max(band.vg, empty.vg)
s18 = state_at(1.8 * EV, dev)

# Pressure formula against integration of the charge density over potential.
def minus_charge(y):
    return float(dev.na + dev.nc * fermi(0.5, (y + dev.phi_p - dev.gap) / dev.kt)
                 - dev.nv * fermi(0.5, (-dev.phi_p - y) / dev.kt))
work = quad(minus_charge, 0, band.psi, points=[0.8 * band.psi], limit=200)[0]
assert abs(sqrt(2 * work / EPS_SI) / band.field - 1) < 1e-4

# Complete device electrostatics at the predicted band-overlap voltage.
overlap_error = poisson_edges(band.vg, dev)
assert abs(overlap_error) < 0.01 * EV

# Closed oxide action against direct quadrature at nonzero parallel momentum.
k2, phi0, drop0 = 0.004, 4.4 * EV, 1.5 * EV
direct = quad(lambda x: sqrt(2 * M_OX * (phi0 - drop0 * x / dev.t)
              * (1 - (phi0 - drop0 * x / dev.t) / GAP_OX) + k2), 0, dev.t)[0]
assert abs(direct / action(phi0, drop0, dev.t, k2) - 1) < 1e-8

# Supply and current from discrete parallel momenta in a periodic square.
side = 2000.0
grid = 2 * pi / side * np.arange(-45, 46)
kk = (grid[:, None] ** 2 + grid[None, :] ** 2).ravel()
width = s18.v_ox - dev.gap
kk = kk[kk < 2 * MU * width]
length = width - kk / (2 * MU)
supply = length.sum() / (pi * side ** 2)
assert abs(supply / (MU * width ** 2 / (4 * pi ** 2)) - 1) < 0.02
frac = (np.arange(80) + 0.5) / 80
ee = s18.ec_g + kk[:, None] / (2 * M_G) + length[:, None] * frac
s_sum = np.zeros_like(ee)
for x in frac:
    ph = BARRIER + s18.ev + dev.gap - ee - s18.v_ox * x
    s_sum += np.sqrt(2 * M_OX * ph * (1 - ph / GAP_OX) + kk[:, None]) * dev.t / 80
box_j = ((np.exp(-2 * s_sum) * empty_gate(ee, s18, dev)).mean(axis=1)
         * length).sum() / (pi * side ** 2)
j18 = valence_current(s18, dev)
assert abs(box_j / j18 - 1) < 0.02

# The chain finds the permitted energies without being given the window.
def open_energies(drop_ev):
    es = np.arange(-drop_ev - 1.12 + 0.005, 0, 0.01)
    ratio = [chain_transmission(e * EV, drop_ev * EV, 76)
             / np.exp(-2 * action(BARRIER - e * EV, drop_ev * EV, 19.0)) for e in es]
    return es[np.array(ratio) > 1e-3]
closed, opened = open_energies(1.0), open_energies(1.5)
assert len(closed) == 0
assert abs(opened.min() + 1.5) < 0.011 and abs(opened.max() + 1.12) < 0.011
assert len(opened) == round((opened.max() - opened.min()) / 0.01) + 1

# Oxide decay: only the chain thickness changes.
e0 = -1.3 * EV
decay_chain = np.log(chain_transmission(e0, drop0, 76)
                     / chain_transmission(e0, drop0, 152))
decay_wkb = 2 * (action(BARRIER - e0, drop0, 38.0) - action(BARRIER - e0, drop0, 19.0))
assert abs(decay_chain / decay_wkb - 1) < 0.03

# With flat-band leads, matching at the two band edges adds one power of the window
# width. The strong surface fields of the device remove this extra power near onset.
def prefactor_area(w):
    drop = GAP300 + w
    es = -drop + w * (np.arange(100) + 0.5) / 100
    return w * np.mean([chain_transmission(e, drop, 76)
                        * np.exp(2 * action(BARRIER - e, drop, 19.0)) for e in es])
area_ratio = prefactor_area(0.04 * EV) / prefactor_area(0.02 * EV)
assert abs(area_ratio - 4) < 0.3
middle = -(GAP300 + s18.v_ox) / 2
prefactor = (chain_transmission(middle, s18.v_ox, 152)
             * np.exp(2 * action(BARRIER - middle, s18.v_ox, 38.0)))

# Decay of band-edge states and attempt rate in a triangular well.
airy_log = np.log(airy(6)[0] ** 2 * sqrt(6) / (airy(3)[0] ** 2 * sqrt(3)))
assert abs(airy_log + 4 / 3 * (6 ** 1.5 - 3 ** 1.5)) < 0.05
assert abs((AIRY[6] - AIRY[4]) / (4 * pi) * 2 * sqrt(AIRY[5]) - 1) < 0.02

# Rough estimates of neglected effects.
dev_q = device(confined=True)
on_q = max(s.vg for s in onsets(dev_q))
q18 = state_at(1.8 * EV, dev_q)
_, sheet, e_low, f_well = confined_layer(q18.psi, dev_q)
j_channel = (sheet * f_well / (2 * sqrt(2 * M_Z * e_low))
             * np.exp(-2 * action(BARRIER - e_low, q18.v_ox, dev_q.t)))
j_q = valence_current(q18, dev_q)
hole_t = np.exp(-2 * action(BARRIER + 2 * q18.v_ox, q18.v_ox, dev_q.t))
pair_ratio = j_channel * hole_t / j_q
assert pair_ratio < 1e-3
on_hot = max(s.vg for s in onsets(device(temp=398)))
j_ref = valence_current(state_at(on + 0.1 * EV, dev), dev)
soft_v = brentq(lambda v: np.log(soft_current(state_at(v, dev), dev) / j_ref),
                0.5 * EV, on + 0.2 * EV, xtol=1e-6)
phi_m = BARRIER - middle
s_two = action(phi_m, s18.v_ox, dev.t)
s_one = (2 / 3 * sqrt(2 * M_OX) * dev.t / s18.v_ox
         * (phi_m ** 1.5 - (phi_m - s18.v_ox) ** 1.5))

print('Inputs: oxide 2.0 nm, 300 K, acceptors 5e17 cm^-3, donors 1e20 cm^-3')
show('Silicon gap', GAP300 / EV, 'eV', '.2f')
show('Conduction barrier', BARRIER / EV, 'eV', '.2f')
show('Oxide gap', GAP_OX / EV, 'eV', '.2f')
print(f'Masses oxide, valence, gate parallel, gate normal: '
      f'{M_OX}, {M_V}, {M_G}, {M_Z} m_e')
print(f'Density-of-states masses, electrons and holes: {M_DOS_C}, {M_DOS_V} m_e')
print(f'Relative permittivities, silicon and oxide: '
      f'{EPS_SI * 4 * pi:.1f}, {EPS_OX * 4 * pi:.1f}')
show('Bulk substrate E_F - E_v (phi_p)', dev.phi_p / EV, 'eV')
show('Bulk gate E_F - E_c (zeta)', dev.zeta / EV, 'eV')
show('Gate voltage for band overlap', band.vg / EV, 'V')
show('Gate voltage for E_v,s = E_F,g', empty.vg / EV, 'V')
show('Sharp-edge onset', on / EV, 'V')
show('At band overlap: substrate bending', band.psi / EV, 'eV')
show('At band overlap: gate bending', band.psi_g / EV, 'eV')
show('At band overlap: oxide field', band.v_ox / dev.t * F_UNIT, 'MV/cm', '.2f')
show('Poisson check, residual band overlap', overlap_error / EV * 1000, 'meV', '.2f')
print('Gate V | oxide drop eV | sharp J | J with edge tails (A/cm^2)')
for v in (1.0, 1.2, 1.4, 1.6, 1.8, 2.0):
    s = state_at(v * EV, dev)
    print(f'{v:.1f} | {s.v_ox / EV:.3f} | {valence_current(s, dev) * J_UNIT:.2e} | '
          f'{soft_current(s, dev) * J_UNIT:.2e}')
print('Gate donors cm^-3 | overlap voltage V | empty-state voltage V')
for donors in (5e19, 1e20, 2e20):
    b, f = onsets(device(donors=donors))
    print(f'{donors:.0e} | {b.vg / EV:.3f} | {f.vg / EV:.3f}')
print('Oxide nm | sharp onset V | sharp J at 1.8 V (A/cm^2)')
thick_on, thick_j = [], []
for t_nm in (1.5, 2.0, 2.5):
    d = device(t_nm=t_nm)
    thick_on.append(max(s.vg for s in onsets(d)) / EV)
    thick_j.append(valence_current(state_at(1.8 * EV, d), d) * J_UNIT)
    print(f'{t_nm:.1f} | {thick_on[-1]:.3f} | {thick_j[-1]:.2e}')
assert max(thick_on) - min(thick_on) < 0.3 and thick_j[0] / thick_j[2] > 1e3
show('Window E_v,s - E_c,g at 1.8 V', width / EV, 'eV')
show('Oxide field at 1.8 V', s18.v_ox / dev.t * F_UNIT, 'MV/cm', '.2f')
show('Chain, drop 1.0 eV: open energies found', len(closed), '', 'd')
print(f'Chain, drop 1.5 eV: open from {opened.min():.3f} to {opened.max():.3f} eV')
print('  (zero at silicon surface conduction edge; energy grid 0.010 eV)')
print(f'Log decay for added 19 bohr: chain {decay_chain:.3f}, formula {decay_wkb:.3f}')
show('Prefactor integral ratio, window 0.04/0.02 eV', area_ratio, '', '.2f')
show('Chain matching prefactor, mid-window at 1.8 V', prefactor, '', '.2f')
show('Onset with channel confinement', on_q / EV, 'V')
show('Onset at 398 K', on_hot / EV, 'V')
show('Sharp J at onset + 0.1 V', j_ref * J_UNIT, 'A/cm^2', '.2e')
show('Voltage giving that J with edge tails', soft_v / EV, 'V')
show('One-band/two-band transmission, mid-window 1.8 V',
     np.exp(2 * s_two - 2 * s_one), '', '.2e')
show('Confined model, valence J at 1.8 V', j_q * J_UNIT, 'A/cm^2', '.2e')
show('Confined model, channel J at 1.8 V', j_channel * J_UNIT, 'A/cm^2', '.2e')
show('Hole transmission after gate pair creation', hole_t, '', '.2e')
show('Gate pair-creation / valence substrate current, one attempt per hole', pair_ratio, '', '.2e')
print('all tests passed')
```

Printed output:

```
Inputs: oxide 2.0 nm, 300 K, acceptors 5e17 cm^-3, donors 1e20 cm^-3
Silicon gap: 1.12 eV
Conduction barrier: 3.10 eV
Oxide gap: 9.00 eV
Masses oxide, valence, gate parallel, gate normal: 0.6, 0.5, 0.19, 0.916 m_e
Density-of-states masses, electrons and holes: 1.08, 0.81 m_e
Relative permittivities, silicon and oxide: 11.7, 3.9
Bulk substrate E_F - E_v (phi_p): 0.093 eV
Bulk gate E_F - E_c (zeta): 0.064 eV
Gate voltage for band overlap: 1.319 V
Gate voltage for E_v,s = E_F,g: 1.221 V
Sharp-edge onset: 1.319 V
At band overlap: substrate bending: 1.136 eV
At band overlap: gate bending: 0.154 eV
At band overlap: oxide field: 5.60 MV/cm
Poisson check, residual band overlap: 0.09 meV
Gate V | oxide drop eV | sharp J | J with edge tails (A/cm^2)
1.0 | 0.873 | 0.00e+00 | 2.02e-05
1.2 | 1.029 | 0.00e+00 | 8.87e-04
1.4 | 1.182 | 3.12e-04 | 5.50e-03
1.6 | 1.333 | 3.60e-03 | 1.42e-02
1.8 | 1.482 | 1.01e-02 | 2.64e-02
2.0 | 1.628 | 1.97e-02 | 4.22e-02
Gate donors cm^-3 | overlap voltage V | empty-state voltage V
5e+19 | 1.457 | 1.211
1e+20 | 1.319 | 1.221
2e+20 | 1.226 | 1.229
Oxide nm | sharp onset V | sharp J at 1.8 V (A/cm^2)
1.5 | 1.443 | 1.52e+00
2.0 | 1.319 | 1.01e-02
2.5 | 1.253 | 4.32e-05
Window E_v,s - E_c,g at 1.8 V: 0.362 eV
Oxide field at 1.8 V: 7.41 MV/cm
Chain, drop 1.0 eV: open energies found: 0 
Chain, drop 1.5 eV: open from -1.495 to -1.125 eV
  (zero at silicon surface conduction edge; energy grid 0.010 eV)
Log decay for added 19 bohr: chain 11.661, formula 11.696
Prefactor integral ratio, window 0.04/0.02 eV: 3.88 
Chain matching prefactor, mid-window at 1.8 V: 2.41 
Onset with channel confinement: 1.451 V
Onset at 398 K: 1.288 V
Sharp J at onset + 0.1 V: 4.71e-04 A/cm^2
Voltage giving that J with edge tails: 1.156 V
One-band/two-band transmission, mid-window 1.8 V: 8.78e-04 
Confined model, valence J at 1.8 V: 4.97e-03 A/cm^2
Confined model, channel J at 1.8 V: 1.31e-01 A/cm^2
Hole transmission after gate pair creation: 6.48e-11 
Gate pair-creation / valence substrate current, one attempt per hole: 1.70e-09 
all tests passed
```
